# Maxwell–Wagner Relaxation and Interfacial Charge in a Leaky Two-Layer Gate Stack, part 2

Two uniform insulating layers are stacked between a gate and silicon, and free charge may gather at the interface between them. Layer \(i\) has thickness \(d_i\), permittivity \(\varepsilon_i\), conductivity \(\sigma_i\), field \(E_i\) and current density \(J_i\). Layer 1 is on the gate side and layer 2 on the silicon side. Fields and currents are positive towards the silicon. \(V\) is the voltage across the two layers alone, and \(t\) is time. Charges, currents and capacitances are per unit area. Unless stated otherwise, the layers obey Ohm's law with constant \(\varepsilon_i\) and \(\sigma_i\). \(T\) is the temperature, \(k_B\) Boltzmann's constant and \(\hbar\) the reduced Planck constant.

The voltage and Gauss's law fix the fields, and the difference of the currents changes the interface charge \(Q\):

\[
d_1E_1+d_2E_2=V,\qquad \varepsilon_2E_2-\varepsilon_1E_1=Q. \tag{4}
\]

\[
\frac{dQ}{dt}=\sigma_1E_1-\sigma_2E_2 . \tag{6}
\]

If the stack is uncharged when a constant \(V\) is switched on at \(t=0\), then

\[
Q(t)=Q_\infty\left(1-e^{-t/\tau}\right),\qquad
\tau=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{\sigma_1d_2+\sigma_2d_1},\qquad
Q_\infty=V\,\frac{\varepsilon_2\sigma_1-\varepsilon_1\sigma_2}{\sigma_1d_2+\sigma_2d_1}. \tag{1}
\]

The charge vanishes at all times if and only if the layers are matched:

\[
\frac{\sigma_1}{\varepsilon_1}=\frac{\sigma_2}{\varepsilon_2}. \tag{2}
\]

The final field in layer 1 is \(E_1(\infty)=\sigma_2V/S\), with \(S=\sigma_1d_2+\sigma_2d_1\).

In the example, layer 1 is 10 nm of HfO2 with relative permittivity 20 and conductivity \(10^{-14}\) S/cm. Layer 2 is 5 nm of SiO2 with relative permittivity 3.9 and conductivity \(10^{-16}\) S/cm, an illustrative value for a defective, leaky oxide. The voltage is 2 V and the temperature 300 K. The fields in HfO2 and SiO2 are initially 0.561 and 2.88 MV/cm, and finally 0.039 and 3.92 MV/cm. The computed values at the end also cover two earlier cases: the fields just after the electrodes of the fully charged stack are connected together, and the final charge when the SiO2 conductivity is 10% above its matching value.

## Terminal response, polarization and limits of the model

The symbols are those used so far: layer 1 is on the gate side, \(V\) is the voltage across the two layers, and \(Q\) is the free interface charge. The combinations \(M=\varepsilon_1d_2+\varepsilon_2d_1\), \(S=\sigma_1d_2+\sigma_2d_1\) and \(\Gamma=\varepsilon_2\sigma_1-\varepsilon_1\sigma_2\) give \(\tau=M/S\) and \(Q_\infty=\Gamma V/S\). The fields are \(E_1=(\varepsilon_2V-d_2Q)/M\) and \(E_2=(\varepsilon_1V+d_1Q)/M\), and the charge obeys \(dQ/dt=\Gamma V/M-Q/\tau\). In the example of 10 nm HfO2 on 5 nm SiO2 at 2 V, \(\tau=241\) s and \(Q_\infty=1.28\ \mu\text{C/cm}^2\).

Under a sinusoidal voltage, let \(V\) and \(Q\) be the real parts of \(\hat Ve^{i\omega t}\) and \(\hat Qe^{i\omega t}\). After the initial transient has died out, the equation for \(Q\) becomes \(i\omega\hat Q=\Gamma\hat V/M-\hat Q/\tau\), so

\[
\hat Q=\frac{\Gamma\hat V}{S}\,\frac{1}{1+i\omega\tau},\qquad
|\hat Q|=\frac{|\Gamma\hat V|}{S\sqrt{1+\omega^2\tau^2}} . \tag{15}
\]

At 1 kHz the example has \(\omega\tau=1.5\times10^6\), and an amplitude of 2 V produces a charge amplitude of just \(8.5\times10^{-7}\ \mu\text{C/cm}^2\). Fast alternation suppresses the charge without any matching. Because the equation is linear, however, a constant part of the voltage still builds up its own full charge.

The relaxation can be observed from the terminals. The total current density, conduction plus displacement, is \((\sigma_i+i\omega\varepsilon_i)\hat E_i\). It is the same in both layers, since the equality of the two expressions is the charge balance at the interface. Writing \(a_i=\sigma_i+i\omega\varepsilon_i\), one has \(a_1\hat E_1=a_2\hat E_2\) together with \(d_1\hat E_1+d_2\hat E_2=\hat V\). The admittance per area is therefore

\[
Y=\frac{a_1\hat E_1}{\hat V}=\frac{a_1a_2}{d_1a_2+d_2a_1}
=\frac{(\sigma_1+i\omega\varepsilon_1)(\sigma_2+i\omega\varepsilon_2)}{S+i\omega M}. \tag{16}
\]

It can be separated into a leakage conductance, a fast capacitance and a relaxing part:

\[
Y=G_0+i\omega C_\infty+\frac{i\omega\,\Delta C}{1+i\omega\tau}. \tag{17}
\]

To find the three constants, multiply (16) and (17) by \(S+i\omega M=S(1+i\omega\tau)\) and compare powers of \(i\omega\):

\[
\sigma_1\sigma_2=G_0S,\qquad
\varepsilon_1\varepsilon_2=C_\infty M,\qquad
\sigma_1\varepsilon_2+\sigma_2\varepsilon_1=G_0M+C_\infty S+S\,\Delta C .
\]

The first two give \(G_0=\sigma_1\sigma_2/S\) and \(C_\infty=\varepsilon_1\varepsilon_2/M\). Inserting them into the third and multiplying by \(MS\),

\[
MS^2\Delta C=MS(\sigma_1\varepsilon_2+\sigma_2\varepsilon_1)-\sigma_1\sigma_2M^2-\varepsilon_1\varepsilon_2S^2
=(\sigma_1M-\varepsilon_1S)(\varepsilon_2S-\sigma_2M).
\]

Writing out \(M\) and \(S\) reduces the two brackets to

\[
\sigma_1M-\varepsilon_1S=d_1(\sigma_1\varepsilon_2-\varepsilon_1\sigma_2)=d_1\Gamma,\qquad
\varepsilon_2S-\sigma_2M=d_2(\varepsilon_2\sigma_1-\sigma_2\varepsilon_1)=d_2\Gamma ,
\]

and hence

\[
\Delta C=\frac{d_1d_2\,\Gamma^2}{MS^2}\ \ge 0. \tag{18}
\]

The relaxing part disappears under the same condition as the interface charge. Separating real and imaginary parts of (17) gives an apparent capacitance \(C_\infty+\Delta C/(1+\omega^2\tau^2)\). It rises at low frequency although neither material has a frequency-dependent permittivity. In the example \(C_\infty=0.497\ \mu\text{F/cm}^2\), and

\[
\frac{\Delta C}{C_\infty}=\frac{d_1d_2\Gamma^2}{\varepsilon_1\varepsilon_2S^2}
=\frac{10\times5}{20\times3.9}\left(\frac{3.7}{5.1}\right)^2=0.337 ,
\]

so \(\Delta C=0.168\ \mu\text{F/cm}^2\).

After a voltage step, the terminal current that follows the instantaneous charging pulse is \(J_T=\sigma_1E_1+\varepsilon_1\,dE_1/dt\). The field relaxes as \(E_1=E_1(\infty)+\delta E_1e^{-t/\tau}\), where \(\delta E_1=d_2Q_\infty/M=d_2\Gamma V/(MS)\). With \(1/\tau=S/M\), the coefficient of the exponential is

\[
\left(\sigma_1-\frac{\varepsilon_1}{\tau}\right)\delta E_1
=\frac{d_1\Gamma}{M}\,\frac{d_2\Gamma V}{MS}
=\frac{\Delta C\,V}{\tau},
\qquad
J_T=G_0V+\frac{\Delta C\,V}{\tau}e^{-t/\tau}. \tag{19}
\]

The example starts at \(1.78\times10^{-9}\) A/cm² and settles to a leakage of \(3.9\times10^{-10}\) A/cm². An early reading would overstate the steady leakage by a factor of 4.5.

The integrated transient, \(\Delta C\,V=0.34\ \mu\text{C/cm}^2\), is much smaller than \(Q_\infty\). An account of the charge explains this. In excess of the steady leakage, conduction through HfO2 brings \(\tau\sigma_1\delta E_1=1.26\ \mu\text{C/cm}^2\) to the interface. Of this, \(\varepsilon_1\delta E_1=0.92\ \mu\text{C/cm}^2\) comes from charge already on the gate electrode, and the external circuit supplies the remaining 0.34. The last \(0.03\ \mu\text{C/cm}^2\) of \(Q_\infty\) arises because SiO2 at first carries away less than the steady leakage. The charge measured in the external circuit is thus not the interface charge.

For a transistor the more direct effect is a shift of gate voltage. A given charge in the silicon fixes the displacement \(D_2=\varepsilon_2E_2\) at its surface. Since \(\varepsilon_1E_1=D_2-Q\), the voltage needed across the stack is

\[
V=D_2\left(\frac{d_1}{\varepsilon_1}+\frac{d_2}{\varepsilon_2}\right)-\frac{Qd_1}{\varepsilon_1},
\qquad \Delta V=-\frac{Qd_1}{\varepsilon_1}. \tag{20}
\]

The full charge of the example gives \(\Delta V=-0.73\) V. This is the shift at fixed silicon charge, read in a time much shorter than \(\tau\), so that \(Q\) does not change during the reading.

A ferroelectric layer adds a source of charge that matching does not remove. Suppose that layer 1 carries a frozen polarization \(P\), positive towards the silicon, in addition to its linear response. Its displacement is \(\varepsilon_1E_1+P\), and Gauss's law at the interface becomes

\[
\varepsilon_2E_2-\varepsilon_1E_1=Q+P . \tag{21}
\]

The fields depend on \(q=Q+P\) as they formerly depended on \(Q\). Because \(P\) is constant, \(dq/dt=dQ/dt=\sigma_1E_1-\sigma_2E_2\), and \(q\) obeys the earlier equation with the same \(\tau\). If no free charge is present at first, \(q(0)=P\), so \(q=Q_\infty+(P-Q_\infty)e^{-t/\tau}\) and

\[
Q(t)=(Q_\infty-P)\left(1-e^{-t/\tau}\right), \tag{22}
\]

where \(Q_\infty\) is still \(\Gamma V/S\). In a matched stack \(Q_\infty=0\), and the interface collects the charge \(-P\), which compensates the polarization. This happens even at \(V=0\), driven by the field of the polarization itself.

With \(P=1\ \mu\text{C/cm}^2\) and \(V=0\), the example has initial fields of \(-0.41\) MV/cm in HfO2 and \(+0.81\) MV/cm in SiO2. That polarization is small. Ferroelectric films based on HfO2 reach roughly 10 \(\mu\text{C/cm}^2\) or more, with coercive fields of roughly 1 MV/cm. Since the fields are proportional to \(P\), 10 \(\mu\text{C/cm}^2\) would give \(-4.1\) MV/cm in the ferroelectric, well beyond the coercive field, and 8.1 MV/cm in the SiO2, near its breakdown field. The polarization could not then stay frozen while charge arrived over hundreds of seconds, and (22) would not apply.

The assumption of Ohm's law can be relaxed. Let the currents be general functions \(J_1(E_1)\) and \(J_2(E_2)\) that increase with field and vanish at zero field, again without frozen polarization. Then

\[
\frac{dQ}{dt}=J_1(E_1)-J_2(E_2),\qquad
\frac{\partial}{\partial Q}\left[J_1-J_2\right]=-\frac{d_2J_1'+d_1J_2'}{M}<0 . \tag{23}
\]

For \(V>0\) the right-hand side of the first equation is positive at the charge that makes \(E_2=0\) and negative at the charge that makes \(E_1=0\). Being monotonic, it vanishes at one charge between them, which is the unique steady state. That charge is zero if and only if

\[
J_1(D/\varepsilon_1)=J_2(D/\varepsilon_2),\qquad D=C_\infty V . \tag{24}
\]

For ohmic layers \(D\) cancels and (2) returns. In general (24) depends on the voltage.

Poole–Frenkel emission shows how much this can matter. An electron leaving a positively charged trap along the direction in which the field pulls it has potential energy \(-e^2/(4\pi\varepsilon_{\rm o}r)-eEr\), where \(e\) is the elementary charge and \(\varepsilon_{\rm o}\) the optical permittivity. The maximum lies at \(r=\sqrt{e/(4\pi\varepsilon_{\rm o}E)}\), where the two terms are equal, so the barrier is lowered by

\[
\Delta\phi=2eEr=e\sqrt{\frac{eE}{\pi\varepsilon_{\rm o}}}, \tag{25}
\]

and the rate of thermal emission grows by the factor \(e^{\Delta\phi/k_BT}\). In the simplest form of the law, used here, the conductivity grows by the same factor. With rough relative optical permittivities of 4 for HfO2 and 2.1 for SiO2, the exponents at the initial fields are 11 and 34. The second means a barrier lowering of 0.89 eV, which requires traps deeper than that. Good thermal SiO2 usually conducts by tunnelling instead, so applying the law to SiO2 serves here only to illustrate a strongly field-dependent conductivity.

Let the conductivities of the example now be the values at the initial fields at 2 V. If HfO2 alone follows this law, the final charge falls from 1.28 to \(0.53\ \mu\text{C/cm}^2\), and 63% of it is reached in 186 s. If both layers follow it, the charge is \(0.30\ \mu\text{C/cm}^2\) and the time 66 s. The reduction has a definite cause. As positive charge builds up, the HfO2 field falls and its current drops below the ohmic value. When SiO2 follows the law too, its field rises and its current also exceeds the ohmic value. The currents therefore become equal at a smaller charge.

Matching at one voltage also fails at another. If both layers follow the Poole–Frenkel law and are matched at 2 V through the SiO2 conductivity, the same stack collects \(0.42\ \mu\text{C/cm}^2\) at 1 V. Halving the initial fields multiplies both exponents by \(1/\sqrt2\). They fall by 3.2 in HfO2 and by 10 in SiO2, so SiO2 becomes relatively far more insulating.

Some further neglected effects can be estimated for this example. For tunnelling from the silicon through SiO2, take a barrier \(\phi=3.1\) eV, a mass \(m=0.42\) electron masses and the final field \(E_2\), with \(V_2=E_2d_2\). Let \(u\) be the distance from the silicon surface into the SiO2. The exponent of the transmission is

\[
2\int_0^{d_2}\frac{\sqrt{2m(\phi-eE_2u)}}{\hbar}\,du
=\frac{4\sqrt{2m}}{3\hbar eE_2}\left[\phi^{3/2}-(\phi-eV_2)^{3/2}\right]=47.9 . \tag{26}
\]

The surface charge \(\varepsilon_2E_2\), multiplied by a rough attempt rate of \(10^{14}\) per second and by \(e^{-47.9}\), gives about \(2\times10^{-13}\) A/cm², well below the ohmic leakage. Quantum confinement in the silicon raises the electrons by roughly 0.2 eV and this estimate by a factor of about ten, which leaves the conclusion unchanged. At the same field an SiO2 layer of 1 nm would hold only 0.39 V. The exponent would then be 11.3, and tunnelling from the silicon into states at the interface could no longer be ignored. This exponent covers the SiO2 alone: with a rough HfO2 barrier of 1.5 eV the electron would still lie about 1.1 eV below the HfO2 conduction band, so passage through 10 nm of HfO2 to the gate would remain strongly suppressed.

The final SiO2 field is 0.39 of a rough breakdown field of 10 MV/cm. At a fixed gate voltage \(V\) also drifts, because the potential drop in the silicon changes as the SiO2 field rises. In classical strong inversion the sheet charge of the silicon grows as \(e^{e\psi/2k_BT}\) with surface potential \(\psi\), so the rise of the SiO2 field from 2.88 to 3.92 MV/cm raises \(\psi\) by \((2k_BT/e)\ln(3.92/2.88)=16\) mV. Quantum confinement also keeps the electrons further from the surface than the classical law does. If the extra distance is about 1 nm, in silicon of relative permittivity 11.7, the same rise adds \(1.04\ \text{MV/cm}\times(3.9/11.7)\times1\ \text{nm}=35\) mV. The classical law neglects the degeneracy of the electrons, which is already noticeable at this charge: Fermi–Dirac statistics with the bulk density of states raises the 16 mV to roughly 25 mV. All these shifts are small beside 2 V.

Temperature acts strongly on the time. With a rough activation energy of 0.5 eV in both layers, heating from 300 to 358 K multiplies the conductivities by 23 and shortens \(\tau\) to about 11 s, while \(Q_\infty\) is unchanged because it depends on the ratio of the conductivities. With unequal activation energies that ratio varies with temperature, and a match made at one temperature is lost at another.

Set beside real devices, the example resembles a thick gate insulator, not the much thinner stack of a scaled logic transistor, where tunnelling through the interlayer invalidates the ohmic description. Leakage in deposited oxides varies by orders of magnitude with preparation and field, and \(\tau\) varies with it, so 241 s is a figure for the chosen conductivities and not a property of HfO2 on SiO2. The model also assumes that the interface can hold \(8\times10^{12}\) charges per cm², which requires enough traps there that can become positive. Real HfO2/SiO2 transistors under positive gate bias usually trap electrons in the HfO2 and shift in the positive direction, opposite to the \(-0.73\) V found here, so the model is not an account of that instability. The assumption of field-independent conductivity affects the charge strongly: in the two Poole–Frenkel cases the ohmic formula overstates the final charge by factors of 2.4 and 4.4. The full set of computed values is in the numerical output below.

## Computed values

```
HfO2 thickness d1: 10 nm
SiO2 thickness d2: 5 nm
HfO2 relative permittivity: 20
SiO2 relative permittivity: 3.9
HfO2 conductivity: 1e-14 S/cm
SiO2 conductivity: 1e-16 S/cm
stack voltage: 2 V
temperature: 300 K
HfO2 own time e1/s1: 177.1 s
SiO2 own time e2/s2: 3453 s
stack relaxation time tau: 241.3 s
initial HfO2 field: 0.5612 MV/cm
initial SiO2 field: 2.878 MV/cm
final HfO2 field: 0.03922 MV/cm
final SiO2 field: 3.922 MV/cm
interface charge at tau: 0.8121 uC/cm2
final interface charge: 1.285 uC/cm2
final charge number density: 8.019e+12 1/cm2
gate-voltage shift: -0.7255 V
fast capacitance Cinf: 0.4969 uF/cm2
slow capacitance delta C: 0.1676 uF/cm2
slow current at 0+: 1.781e-09 A/cm2
final leakage current: 3.922e-10 A/cm2
HfO2 field after V removed: -0.5219 MV/cm
SiO2 field after V removed: 1.044 MV/cm
charge amplitude, 2 V at 1 kHz: 8.473e-07 uC/cm2
matching SiO2 conductivity: 1.95e-15 S/cm
final charge, SiO2 10% above match: -0.09666 uC/cm2
frozen polarization: 1 uC/cm2
its initial HfO2 field at V=0: -0.4063 MV/cm
its initial SiO2 field at V=0: 0.8125 MV/cm
its final charge, matched, V=0: -1 uC/cm2
optical permittivity HfO2 (rough): 4
optical permittivity SiO2 (rough): 2.1
PF exponent HfO2, initial field: 11
PF exponent SiO2, initial field: 34.37
final charge, PF in HfO2 only: 0.5274 uC/cm2
63% time, PF in HfO2 only: 186 s
final charge, PF in both: 0.2953 uC/cm2
63% time, PF in both: 65.74 s
PF matched at 2 V, charge at 1 V: 0.423 uC/cm2
SiO2 barrier (rough): 3.1 eV
SiO2 tunnelling mass (rough): 0.42 m_e
attempt rate (rough): 1e+14 1/s
tunnelling exponent: 47.89
tunnelling current estimate: 2.158e-13 A/cm2
rough SiO2 breakdown field: 10 MV/cm
final SiO2 field / breakdown: 0.3922
silicon surface-potential drift: 16 mV
inversion centroid depth (rough): 1 nm
silicon relative permittivity: 11.7
centroid voltage drift: 34.8 mV
activation energy (rough): 0.5 eV
hot temperature: 358 K
conductivity factor when hot: 22.95
tau when hot: 10.51 s
```
